Is field-effect mobility a lower bound on drift mobility?

**Q:** I have a silicon-carbide transistor and I extract its field-effect mobility from the slope of drain current against gate voltage. Traps take part of the charge that the gate induces, so the slope undercounts. I therefore treat the result as a lower bound on the drift mobility. Without traps the two should coincide. Is anything wrong with that?

**A:** Let us define both quantities and see what the argument assumes. Take a long channel and a drain voltage small enough that the electron density n is uniform. Here n counts mobile electrons per area, and e > 0. The conductance per square is

G = e n μ,

which defines the drift mobility μ. The field-effect mobility is

μ_FE = (1/C_ox) dG/dV_G,

with C_ox the oxide capacitance per area.

Let the gate lower the semiconductor band at the interface by e dψ relative to the Fermi level. With a rigid subband, its chemical potential ζ, measured from the subband edge, rises by dζ = e dψ. The induced charge has three parts:

e dn = C_q dψ, with C_q = e² dn/dζ,
dQ = (C_q + C_dep + C_it) dψ.

C_dep belongs to the depletion layer, and C_it = e²D_it to traps of density D_it per energy and area. The gate voltage drops partly in the semiconductor and partly across the oxide:

dV_G = dψ + dQ/C_ox = dψ (C_ox + C_q + C_dep + C_it)/C_ox.

Dividing e dn by C_ox dV_G gives the share of the nominal gate charge that becomes mobile:

λ = (e/C_ox) dn/dV_G = C_q/(C_q + C_ox + C_dep + C_it).

Now apply the product rule to G:

μ_FE = λ d(nμ)/dn = λ (μ + n dμ/dn) = λ μ (1 + S), S = d ln μ/d ln n.

Your argument describes λ, which is below one as long as C_q is positive, as it is for non-interacting electrons. It sets S = 0 without saying so.

**Q:** So without traps, and with constant mobility, they still do not coincide?

**A:** They do not, because C_ox and C_dep remain in λ. With constant mobility your inequality holds, with or without traps. If mobility changes with density, the condition for μ_FE > μ is λ(1 + S) > 1. Multiplying by the denominator of λ and cancelling C_q on both sides gives

C_q S > C_ox + C_dep + C_it.

**Q:** Why would mobility rise with density? More electrons do not remove any scatterers.

**A:** They can weaken them. Put N_c permanently charged centres per area at the interface. Their charge never changes, so they scatter but do not trap. The electrons form one parabolic two-dimensional subband at a fixed distance d from them.

A repulsive centre has the bare potential energy e² exp(−qd)/(2εq) at wave number q, where ε is the mean permittivity of oxide and semiconductor. In linear, long-wavelength response, a total potential V changes the density by −(dn/dζ)V. This change adds the energy −(e²/2εq)(dn/dζ)V; using the mean ε for the sheet's own field is again a long-wavelength approximation, qd ≪ 1. Hence

V = e² exp(−qd)/(2εq) − (q_s/q)V, q_s = (e²/2ε) dn/dζ,

and solving for V gives

V(q) = e² exp(−qd)/[2ε(q + q_s)].

An attractive centre changes the sign of V, which drops out below because V is squared.

In the Born approximation, Fermi's golden rule weights each deflection θ by 1 − cos θ, the fraction of forward momentum lost. The sum over final states is

∫ d²k′/(2π)² δ(E − E′) = [m/(4π²ħ²)] ∫dθ.

Multiplying by 2πN_c/ħ gives

1/τ = [N_c m/(2πħ³)] ∫₀^{2π} dθ (1 − cos θ) V(q)², q = 2k sin(θ/2).

The Boltzmann equation gives G = (e²/m) ∫ D E τ (−∂f/∂E) dE, with D the constant density of states. Integration by parts gives n = ∫ D f dE = ∫ D E (−∂f/∂E) dE. Therefore μ = (e/m)⟨τ⟩, where ⟨ ⟩ is the average with weight E(−∂f/∂E).

**Q:** Does this make mobility rise at every density, or did you choose a convenient one?

**A:** Within this model it rises at every density. Let x = n/(D k_BT) and η = ζ/k_BT. The integral for n gives x = ln(1 + e^η), so

dn/dζ = D e^η/(1 + e^η) = D(1 − e^(−x)).

This increases with n, and q_s with it. V² then falls at every q, so τ grows at every energy.

The energy distribution also shifts. From the Fermi function,

∂ ln(−∂f/∂E)/∂η = t, t = tanh[(E − ζ)/(2k_BT)].

At fixed τ(E), differentiating the normalized average gives

∂⟨τ⟩/∂η = ⟨τt⟩ − ⟨τ⟩⟨t⟩.

This is a covariance, equal to half the mean of (τ₁ − τ₂)(t₁ − t₂) over two independent energies. Both τ and t increase with energy; τ does so because larger k means larger q at each angle, hence smaller V². The covariance is positive, so both effects raise μ.

**Q:** Can you separate screening from that second effect?

**A:** Yes, S = S_screen + S_stat. For the first part,

∂ ln V²/∂ ln q_s = −2q_s/(q + q_s).

Since dτ = −τ² d(1/τ), the minus sign cancels, and ∂ ln μ/∂ ln q_s = M. Here M is the mean of 2q_s/(q + q_s), weighted over energy by E(−∂f/∂E)τ and over angle by (1 − cos θ)V². Each value lies between 0 and 2, so 0 < M < 2. Also

d ln q_s/d ln n = x e^(−x)/(1 − e^(−x)) = x/(e^x − 1) < 1,
S_screen = M x/(e^x − 1), so 0 < S_screen < 2.

For the second part, dx/dη = 1 − e^(−x) gives dη/d ln n = x/(1 − e^(−x)), and

S_stat = [x/(1 − e^(−x))] [⟨τt⟩/⟨τ⟩ − ⟨t⟩].

**Q:** What happens at the two ends, with no screening and with very strong screening?

**A:** Take d = 0 and x ≪ 1, so that Boltzmann statistics apply. Without screening, 1 − cos θ = 2 sin²(θ/2) cancels the angular part of 1/q²:

(1 − cos θ)V² = e⁴/(8ε²k²).

The angular integral supplies 2π, and k² = 2mE/ħ², so

1/τ = N_c e⁴/(16ε²ħE).

The weight E exp(−E/k_BT) has ⟨E⟩ = 2k_BT, and hence

μ = 32ε²ħk_BT/(m N_c e³).

This does not depend on n, so S = 0 and μ_FE = λμ.

With strong screening, q_s ≫ q, the potential becomes V = e²/(2εq_s) = 1/(dn/dζ) = k_BT/n. Now ∫(1 − cos θ)dθ = 2π, and

1/τ = N_c m (k_BT)²/(ħ³n²),
μ = eħ³n²/[m²N_c(k_BT)²].

The mobility grows as n², so S = 2 and μ_FE = 3λμ. The factor approaches three if C_q also greatly exceeds the other capacitances. A numerical case with an artificially tiny permittivity gave S_screen = 1.999.

**Q:** Give me numbers for something like my transistor.

**A:** I take rough values typical of a 4H-SiC/SiO₂ channel: 300 K, mass 0.42 m_e, three valleys, a 50 nm oxide and body doping of 10¹⁷ cm⁻³. Let n = 10¹² cm⁻² and N_c = 2×10¹² cm⁻². A variational estimate of the layer width gives d = 2.35 nm. The screening wave number is 0.50 nm⁻¹, close to the thermal wave number √(2mk_BT)/ħ = 0.53 nm⁻¹, so this case lies between the two limits.

The capacitances C_q, C_ox and C_dep are 5.975, 0.069 and 0.048 μF/cm². With no traps,

λ = 5.975/(5.975 + 0.069 + 0.048) = 0.981,
S = 1.070 + 0.024 = 1.094,
μ_FE/μ = 0.981 × 2.094 = 2.05.

The drift mobility is about 2200 cm²/Vs (0.22 m²/Vs), and the field-effect mobility about 4500 cm²/Vs (0.45 m²/Vs). These values stretch the simple sheet model, because the typical qd is about 1.1 and not small. Keeping the full q-dependence of the sheet's own field gives about 1700 cm²/Vs and a ratio of 1.94, so the reversal remains. One per cent more electrons makes all the electrons about 1.1 per cent more mobile, so the conductance rises by about 2.1 per cent. The slope credits that whole gain to the added electrons.

As a test of the formula, the nonlinear gate-charge balance was solved at two nearby gate voltages and the conductance differentiated. It also gave 2.05.

**Q:** How do I know that screening causes the reversal?

**A:** Hold q_s at its value for 10¹² cm⁻² while the density varies. The ratio drops from 2.05 to 1.005. The remaining 0.005 is the small statistical gain, S_stat = 0.024, slightly outweighing the loss in λ. Screening supplies nearly all of the excess.

With screening free to change again, the simple sheet's ratio rises from 1.5 at 2.5×10¹¹ cm⁻² to 2.4 at 4×10¹² cm⁻². Over that range λ grows, and so does 2q_s/(q + q_s) at fixed q, while x/(e^x − 1) falls; the numbers show that the growth wins.

**Q:** And if I put my traps back?

**A:** Take D_it = 10¹³ eV⁻¹cm⁻², and let newly filled traps add no scattering. Then C_it = 1.60 μF/cm² and λ = 0.777. A constant mobility gives μ_FE/μ = 0.777, your original case. The screened channel gives 1.63, still reversed. Equality returns when

C_it = 5.975 × 1.094 − 0.117 = 6.42 μF/cm²,

or D_it = 4.0×10¹³ eV⁻¹cm⁻². This holds for a rigid subband; the voltage across the depth d, treated below, lowers the value. Still, the presence of traps does not by itself restore the bound.

**Q:** But 2200 cm²/Vs is nothing like my device.

**A:** It is far too high. Real 4H-SiC channels commonly show some tens of cm²/Vs, and even the bulk crystal has only roughly 1000 cm²/Vs. The model so far omits phonons and surface roughness, and its thin electron sheet is too kind.

Consider the sheet first. Spreading the electrons in depth strengthens the scattering, because the mean of exp(−qz) exceeds exp(−qd) when d is the mean depth. The spread and the finite-q response also weaken screening. Including these effects, and the narrowing of the layer with density, lowers μ to about 640 cm²/Vs and the ratio to 1.40 with the variational wave function; a self-consistent wave function gives about 710 cm²/Vs and a ratio higher by about 0.03.

Next add scattering rates for an assumed phonon mobility of 400 cm²/Vs and an assumed roughness mobility of 1500 cm²/Vs at this density, the latter falling as the inverse square of the normal field. The total mobility is about 210 cm²/Vs and the ratio only 1.06. For a rigid subband, the usual inequality returns above about 1.5×10¹² cm⁻². The voltage across the layer depth, together with a phonon mobility that falls as the layer narrows, would lower this density to roughly 1.1×10¹² cm⁻².

**Q:** Then would my traps decide the matter after all?

**A:** In this fuller estimate, yes. Dividing out λ gives 1 + S = 1.061/0.981 = 1.082. With 10¹³ traps per eV and cm², the ratio becomes 0.777 × 1.082 = 0.84. Equality now needs

C_it = 5.975 × 0.082 − 0.117 ≈ 0.37 μF/cm²,

or about 2×10¹² eV⁻¹cm⁻², again for a rigid subband. Trap densities near the conduction-band edge of real SiC interfaces can reach or exceed that. I would therefore not claim a reversal in your transistor. Bias instability matters too: if traps fill slowly during an upward sweep, their charge enters the balance like an added C_it and lowers the measured slope.

**Q:** What about the other approximations?

**A:** For the simple sheet with fixed centres alone, going beyond the Born approximation changes μ by −20 per cent for repulsive centres and +24 per cent for attractive ones, relative to the Born value. The ratios are 2.15 and 1.97. Unequal in-plane masses of 0.58 and 0.31 m_e raise μ by 5 per cent and leave S at 1.09. At 450 K the ratio is 1.91, without the stronger phonon scattering expected there.

The first upper subband holds about 2 to 3 per cent as many electrons as the lowest at 300 K, and 7 to 9 per cent at 450 K; the lower figures are for a triangular well, the higher ones for a self-consistent well. With negative centres the oxide field is 2.2 MV/cm, below the rough 10 MV/cm of oxide breakdown, and the tunnelling factor is about exp(−88).

The rigid subband ignores the voltage between the interface and the layer. For a sheet at depth d, let dψ now be the potential change at the sheet. The charge (C_q + C_dep)dψ lies behind a spacer of capacitance C_d = ε_s/d = 3.65 μF/cm², where ε_s is the semiconductor permittivity. The interface potential therefore changes by r dψ, with

r = 1 + (C_q + C_dep)/C_d = 2.65.

The oxide and the interface traps respond to r dψ, so C_ox and C_it in λ are each multiplied by r. Without traps λ falls only from 0.981 to 0.963, and the simple sheet still gives a ratio of 2.0. With 10¹³ traps per eV and cm² its ratio is 1.2, still reversed. The trap density restoring equality falls to about 1.5×10¹³ eV⁻¹cm⁻² for the simple sheet, and to somewhat below 10¹² eV⁻¹cm⁻² in the fuller estimate with its phonon mobility held fixed. If that mobility also falls as the layer narrows, the latter value drops to between about 2×10¹¹ eV⁻¹cm⁻² (sheet) and 4×10¹¹ eV⁻¹cm⁻² (electrons spread in depth). For electrons spread in depth, r is nearer 2.1 than 2.65, which would put the simple sheet's value at about 1.9×10¹³ eV⁻¹cm⁻².

Another serious limit is the random potential of the centres. Its root-mean-square value is 20 meV in the simple sheet model, against k_BT = 26 meV, and nearly 30 meV in the estimate with electron correlations described next. Linear screening and a uniform layer are therefore doubtful here. The electrons are also sparse: a disc of radius 1/q_s holds only about 0.13 electron on average, so mean-field screening is doubtful and probably too strong. A classical estimate that includes correlations between electrons, and the full q-dependence of the sheet's field, gives roughly 900 cm²/Vs and a ratio near 1.7 for the simple sheet. That is still a reversal, but the fuller estimate's 1.06 is too close to one to be sure of its side. Correlations also change C_q, for which the numbers above use the ideal-gas value: a rough classical estimate makes it about four times larger. Without traps λ changes only slightly, but with the depth factor and S held fixed the simple sheet's trap density restoring equality rises from about 1.5×10¹³ to about 2×10¹³ eV⁻¹cm⁻², so all trap thresholds here are rough. Correlations between centres and scattering by newly filled traps are also left out.

**Q:** So what may I conclude from a measured μ_FE?

**A:** By itself, it does not bound μ from either side. You need n measured independently, for example from the mobile charge in a split capacitance measurement corrected for traps, so that μ = G/(en) can be formed directly. If μ is then flat or falling with n, S ≤ 0 and μ_FE lies below μ. If μ rises, compare C_q S with r C_ox + C_dep + r C_it, where r is the depth factor, to be estimated for your own layer and density (r = 1 for a rigid subband).

Calculated quantities

```
Inputs: T = 300 K, mass = 0.42 m_e, valleys = 3
Normal mass = 0.33 m_e; in-plane masses = 0.58, 0.31 m_e
Permittivities: semiconductor 9.7, oxide 3.9, mean 6.8
n = 1.00e+12 cm^-2; fixed centres = 2.00e+12 cm^-2
Oxide = 50 nm; doping = 1.0e+17 cm^-3
Band bending = 3.0 V; depletion = 1.793e+12 cm^-2
Setback d = 2.353 nm; thermal k = 0.534 nm^-1
Degeneracy x = 0.0735; reduced chemical potential = -2.574
Screening wave number = 0.4962 nm^-1
Cq = 5.975, Cox = 0.0691, Cdep = 0.0479 uF/cm^2
Gate share lambda = 0.9808
S_screen = 1.0700; S_stat = 0.0244
Drift mobility = 2212.2 cm2/Vs = 0.22122 m2/Vs
Field-effect mobility = 4544.1 cm2/Vs = 0.45441 m2/Vs
Ratio: device 2.0541, formula 2.0541
Ratio with screening frozen = 1.0047
Table: n (cm^-2), q_s (nm^-1), mu, mu_FE (cm2/Vs), ratio
  2.50e+11 0.127 662.9 1017.5 1.535
  5.00e+11 0.253 1120.7 2015.2 1.798
  1.00e+12 0.496 2212.2 4544.1 2.054
  2.00e+12 0.957 5079.9 11548.1 2.273
  4.00e+12 1.784 13121.1 31651.2 2.412
Traps 1.0e+13 /(eV cm^2): constant-mobility ratio 0.7766
Same traps, screened-mobility ratio = 1.6264
Trap density restoring equality = 4.008e+13 /(eV cm^2)
Limit d=0, unscreened: mu = 16.10, formula 16.10 cm2/Vs
Limit d=0, strong screening: S_screen = 1.9986
Weak partial-wave/Born mobility = 0.9998
Partial waves, repulsive: mu = 1768.3 cm2/Vs, S = 1.195, ratio = 2.152
Partial waves, attractive: mu = 2747.3 cm2/Vs, S = 1.008, ratio = 1.970
Anisotropic mass: mu = 2328.0 cm2/Vs, S = 1.091
Refined layer and screening: mu = 638.5 cm2/Vs, ratio = 1.404
Assumed phonon, roughness mobilities = 400, 1500 cm2/Vs
Refined plus these: mu = 211.3 cm2/Vs, ratio = 1.061
Usual inequality returns above n = 1.536e+12 cm^-2
At 450 K (fixed centres only): mu = 2726.0 cm2/Vs, ratio = 1.911
Subband spacing = 104.2 meV; upper/lower occupation = 0.0177 (300 K), 0.0680 (450 K)
RMS centre potential = 19.6 meV; kT = 25.85 meV
Thermal k times mean free path = 41.50
Oxide field (negative centres) = 2.22 MV/cm
Tunnel barrier = 2.7 eV, oxide mass = 0.42 m_e, WKB exponent = 88.3
```
